# The Nucleation Barrier of a Spherical Cap on a Flat Substrate: test program

```python
"""
Result under test: a spherical-cap nucleus on a flat substrate has the barrier
    G_het = f(theta) * G_hom,  f = (2 + cos theta)(1 - cos theta)^2 / 4,
    G_hom = 16 pi gamma^3 / (3 g^2),  cos theta = sigma / gamma.
gamma : nucleus-matrix interface energy per area (eV/nm^2)
sigma : matrix-substrate minus nucleus-substrate energy per area (eV/nm^2)
g     : free energy released per volume of nucleus (eV/nm^3)
theta : contact angle measured inside the nucleus
The numerical barrier uses quadrature and a search over cap angle and volume;
it uses neither the factor f nor the relation cos theta = sigma / gamma.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar, fsolve

NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


def factor(theta):
    c = np.cos(theta)
    return (2 + c) * (1 - c)**2 / 4


def unit_cap(theta):
    """Volume, curved area and base area of a cap of unit sphere radius."""
    polar = theta * (NODES + 1) / 2
    w = WEIGHTS * theta / 2
    volume = np.sum(w * np.pi * np.sin(polar)**3)
    curved = np.sum(w * 2 * np.pi * np.sin(polar))
    return volume, curved, np.pi * np.sin(theta)**2


def cap_energy(radius, theta, gamma, sigma, g):
    v, curved, base = unit_cap(theta)
    return -g * v * radius**3 + (gamma * curved - sigma * base) * radius**2


def energy_at_volume(volume, theta, gamma, sigma, g):
    radius = (volume / unit_cap(theta)[0])**(1 / 3)
    return cap_energy(radius, theta, gamma, sigma, g)


def best_angle(volume, gamma, sigma, g):
    res = minimize_scalar(
        lambda t: energy_at_volume(volume, t, gamma, sigma, g),
        bounds=(0.01, np.pi - 1e-6), method="bounded",
        options={"xatol": 1e-10})
    return res.x, res.fun


def lowest_barrier(gamma, sigma, g):
    """Maximum over volume of the minimum over cap angle."""
    res = minimize_scalar(
        lambda lv: -best_angle(np.exp(lv), gamma, sigma, g)[1],
        bounds=(np.log(1e-4), np.log(5.0)), method="bounded",
        options={"xatol": 1e-9})
    volume = np.exp(res.x)
    return -res.fun, volume, best_angle(volume, gamma, sigma, g)[0]


def forced_barrier(theta, gamma, sigma, g):
    """Barrier when the cap angle is imposed instead of relaxed."""
    res = minimize_scalar(
        lambda r: -cap_energy(r, theta, gamma, sigma, g),
        bounds=(1e-3, 3.0), method="bounded", options={"xatol": 1e-10})
    return -res.fun, res.x


# Rough regime of furnace crystallization of amorphous silicon on oxide
temperature = 873.0        # K
atom_density = 50.0        # atoms/nm^3
drive_per_atom = 0.10      # eV
gamma = 1.5                # eV/nm^2
theta_deg = 80.0           # chosen contact angle
film = 100.0               # nm
line_tension = 0.05        # eV/nm, chosen for illustration, either sign
bulk_modulus = 100e9       # Pa, rough
density_change = 0.02      # relative volume misfit, rough
jump_energy = 2.7          # eV, rough activation energy of atomic jumps

eV = const.e
kT = const.k * temperature / eV
g = atom_density * drive_per_atom
theta = np.radians(theta_deg)
sigma = gamma * np.cos(theta)
r_star = 2 * gamma / g
G_hom = 16 * np.pi * gamma**3 / (3 * g**2)
G_het = factor(theta) * G_hom

# Homogeneous nucleus: direct maximization for a full sphere
G_sphere, r_sphere = forced_barrier(np.pi, gamma, 0.0, g)
assert abs(G_sphere / G_hom - 1) < 1e-8
assert abs(r_sphere / r_star - 1) < 1e-5

# Geometry, common factor at any radius, slope of f, and full barrier search
table = []
for deg in (30, 60, 80, 90, 120, 150):
    t = np.radians(deg)
    s = gamma * np.cos(t)
    v, curved, base = unit_cap(t)
    c = np.cos(t)
    assert abs(v - 4 * np.pi / 3 * factor(t)) < 1e-12
    assert abs(curved - 2 * np.pi * (1 - c)) < 1e-12
    for r in (0.3, 0.7, 1.2):
        sphere = cap_energy(r, np.pi, gamma, 0.0, g)
        assert abs(cap_energy(r, t, gamma, s, g)
                   - factor(t) * sphere) < 1e-10
    d = 1e-5
    slope = (factor(np.arccos(c + d)) - factor(np.arccos(c - d))) / (2 * d)
    assert abs(slope + 0.75 * (1 - c**2)) < 1e-7
    barrier, volume, angle = lowest_barrier(gamma, s, g)
    assert abs(barrier / (factor(t) * G_hom) - 1) < 1e-7
    assert abs(np.degrees(angle) - deg) < 1e-2
    assert abs(g * volume / 2 / barrier - 1) < 1e-4
    table.append((deg, factor(t), factor(t) * G_hom, barrier))

# Height of the cheapest cap at a volume that is not the critical one
test_volume = 0.8
angle, _ = best_angle(test_volume, gamma, sigma, g)
radius = (test_volume / unit_cap(angle)[0])**(1 / 3)
height_formula = (3 * test_volume * (gamma - sigma)
                  / (np.pi * (2 * gamma + sigma)))**(1 / 3)
assert abs(radius * (1 - np.cos(angle)) / height_formula - 1) < 1e-5

# An imposed angle with cos theta != sigma / gamma does not obey the factor
forced_deg = 60.0
G_forced, _ = forced_barrier(np.radians(forced_deg), gamma, sigma, g)
G_misused = factor(np.radians(forced_deg)) * G_hom
assert G_forced > G_het > G_misused

# Line tension: stationary point in base radius a and height h
def energy_with_line(a, h, tau):
    return (-g * np.pi * h * (3 * a**2 + h**2) / 6
            + gamma * np.pi * (a**2 + h**2) - sigma * np.pi * a**2
            + tau * 2 * np.pi * a)


def barrier_with_line(tau):
    def balance(x):
        a, h = x
        return [-g * a * h + 2 * a * (gamma - sigma) + 2 * tau,
                -g * (a**2 + h**2) / 2 + 2 * gamma * h]
    start = [r_star * np.sin(theta), r_star * (1 - np.cos(theta))]
    solution, _, status, _ = fsolve(balance, start, full_output=True)
    assert status == 1
    return energy_with_line(solution[0], solution[1], tau)


base_radius = r_star * np.sin(theta)
height = r_star * (1 - np.cos(theta))
assert abs(barrier_with_line(0.0) / G_het - 1) < 1e-8
G_line_plus = barrier_with_line(line_tension)
G_line_minus = barrier_with_line(-line_tension)
first_order = 2 * np.pi * base_radius * line_tension
assert abs((G_line_plus - G_het) / first_order - 1) < 0.02

# Other neglected effects, substrate energies held fixed
G_gamma_up, _, angle_up = lowest_barrier(1.1 * gamma, sigma, g)
G_gamma_down, _, angle_down = lowest_barrier(0.9 * gamma, sigma, g)
strain = 0.5 * bulk_modulus * density_change**2 / eV * 1e-27
G_strain = lowest_barrier(gamma, sigma, g - strain)[0]
G_weak_drive = lowest_barrier(gamma, sigma, 0.9 * g)[0]

spacing = atom_density**(-1 / 3)
atoms_hom = atom_density * 4 * np.pi / 3 * r_star**3
atoms_het = atom_density * unit_cap(theta)[0] * r_star**3
boltzmann_gain = np.exp((G_hom - G_het) / kT)
site_ratio = spacing / film

print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"atom density: {atom_density:.0f} atoms/nm^3")
print(f"driving energy per atom: {drive_per_atom:.2f} eV")
print(f"driving energy per volume g: {g:.2f} eV/nm^3")
print(f"interface energy gamma: {gamma:.2f} eV/nm^2")
print(f"contact angle: {theta_deg:.0f} deg")
print(f"substrate energy difference sigma: {sigma:.4f} eV/nm^2")
print(f"critical radius, both cases: {r_star:.3f} nm")
print(f"cap height: {height:.3f} nm")
print(f"cap base radius: {base_radius:.3f} nm")
print(f"factor f: {factor(theta):.4f}")
print(f"homogeneous barrier: {G_hom:.3f} eV")
print(f"homogeneous barrier: {G_hom * eV * 1e19:.3f} x 1e-19 J")
print(f"substrate barrier: {G_het:.3f} eV")
print(f"substrate barrier: {G_het * eV * 1e19:.3f} x 1e-19 J")
print(f"homogeneous barrier / kT: {G_hom / kT:.1f}")
print(f"substrate barrier / kT: {G_het / kT:.1f}")
print(f"atoms in critical sphere: {atoms_hom:.1f}")
print(f"atoms in critical cap: {atoms_het:.1f}")
print("angle (deg), f, f*G_hom (eV), searched barrier (eV):")
for deg, f_value, predicted, searched in table:
    print(f"  {deg:3d}  {f_value:.4f}  {predicted:.4f}  {searched:.4f}")
print(f"imposed angle {forced_deg:.0f} deg, true barrier: {G_forced:.3f} eV")
print(f"imposed angle put into f (wrong use): {G_misused:.3f} eV")
print(f"Boltzmann gain of substrate: {boltzmann_gain:.2e}")
print(f"film thickness: {film:.0f} nm")
print(f"substrate sites / film sites: {site_ratio:.2e}")
print(f"gain times site ratio: {boltzmann_gain * site_ratio:.2e}")
print("neglected effects, substrate barrier with each one:")
print(f"  line tension +{line_tension:.2f} eV/nm: {G_line_plus:.3f} eV")
print(f"  line tension -{line_tension:.2f} eV/nm: {G_line_minus:.3f} eV")
print(f"  gamma +10%: {G_gamma_up:.3f} eV, "
      f"angle {np.degrees(angle_up):.1f} deg")
print(f"  gamma -10%: {G_gamma_down:.3f} eV, "
      f"angle {np.degrees(angle_down):.1f} deg")
print(f"  bulk modulus: {bulk_modulus / 1e9:.0f} GPa, "
      f"volume misfit: {100 * density_change:.0f} %")
print(f"  strain energy, upper bound for a stress-free matrix: {strain:.3f} eV/nm^3")
print(f"  with that strain energy: {G_strain:.3f} eV")
print(f"  driving energy -10%: {G_weak_drive:.3f} eV")
print(f"mean atomic spacing: {spacing:.3f} nm")
print(f"cap height in atomic spacings: {height / spacing:.2f}")
print(f"rough jump activation energy: {jump_energy:.1f} eV")
print(f"jump + homogeneous barrier: {jump_energy + G_hom:.2f} eV")
print(f"jump + substrate barrier: {jump_energy + G_het:.2f} eV")
print("all assertions hold")
```

Printed output:

```
temperature: 873 K
thermal energy kT: 0.0752 eV
atom density: 50 atoms/nm^3
driving energy per atom: 0.10 eV
driving energy per volume g: 5.00 eV/nm^3
interface energy gamma: 1.50 eV/nm^2
contact angle: 80 deg
substrate energy difference sigma: 0.2605 eV/nm^2
critical radius, both cases: 0.600 nm
cap height: 0.496 nm
cap base radius: 0.591 nm
factor f: 0.3711
homogeneous barrier: 2.262 eV
homogeneous barrier: 3.624 x 1e-19 J
substrate barrier: 0.839 eV
substrate barrier: 1.345 x 1e-19 J
homogeneous barrier / kT: 30.1
substrate barrier / kT: 11.2
atoms in critical sphere: 45.2
atoms in critical cap: 16.8
angle (deg), f, f*G_hom (eV), searched barrier (eV):
   30  0.0129  0.0291  0.0291
   60  0.1562  0.3534  0.3534
   80  0.3711  0.8393  0.8393
   90  0.5000  1.1310  1.1310
  120  0.8438  1.9085  1.9085
  150  0.9871  2.2329  2.2329
imposed angle 60 deg, true barrier: 0.953 eV
imposed angle put into f (wrong use): 0.353 eV
Boltzmann gain of substrate: 1.63e+08
film thickness: 100 nm
substrate sites / film sites: 2.71e-03
gain times site ratio: 4.43e+05
neglected effects, substrate barrier with each one:
  line tension +0.05 eV/nm: 1.026 eV
  line tension -0.05 eV/nm: 0.655 eV
  gamma +10%: 1.152 eV, angle 80.9 deg
  gamma -10%: 0.589 eV, angle 78.9 deg
  bulk modulus: 100 GPa, volume misfit: 2 %
  strain energy, upper bound for a stress-free matrix: 0.125 eV/nm^3
  with that strain energy: 0.883 eV
  driving energy -10%: 1.036 eV
mean atomic spacing: 0.271 nm
cap height in atomic spacings: 1.83
rough jump activation energy: 2.7 eV
jump + homogeneous barrier: 4.96 eV
jump + substrate barrier: 3.54 eV
all assertions hold
```
